# Critical thickness in closed form, and the misfit at which it breaks down

I want the thickness $h_c$ up to which a strained film stays coherent with its substrate, as an explicit function of misfit. The Matthews–Blakeslee criterion gives it implicitly, with $h$ both outside and inside a logarithm. I solve it twice: first from the forces on one dislocation, then from the energy of a dislocation array.

## Model and conventions

The film has thickness $h$ and lies on a thick (001) substrate. Both are isotropic, with the same shear modulus $G$ and Poisson ratio $\nu$. I write $f>0$ for the magnitude of the in-plane strain of the coherent film. The surface is free of traction, so the magnitude of the equal in-plane stresses is

$$\sigma = Mf,\qquad M=\frac{2G(1+\nu)}{1-\nu}.$$

A misfit dislocation runs along $x$ in the interface, $y$ is the in-plane direction perpendicular to it, and $z$ is the film normal. Its Burgers vector has length $b$. The angle between Burgers vector and line is $\theta$, and the angle between Burgers vector and $y$ is $\lambda$. I choose signs so that $\cos\lambda>0$ and the dislocation relieves the misfit.

For the line energy I count the work done on the cut that creates the dislocation, between an inner radius $b/e$ and an outer radius $h$. The edge part $b\sin\theta$ has shear stress $Gb\sin\theta/[2\pi(1-\nu)r]$ on the cut, and the screw part $b\cos\theta$ has $Gb\cos\theta/(2\pi r)$. Half of stress times slip, integrated over $r$, gives the energy per length

$$T=\int_{b/e}^{h}\frac{Gb^2}{4\pi r}\left(\cos^2\theta+\frac{\sin^2\theta}{1-\nu}\right)dr
=\frac{Gb^2(1-\nu\cos^2\theta)}{4\pi(1-\nu)}\left(\ln\frac hb+1\right).$$

The inner radius $b/e$ is a convention for the core, and it produces the $+1$. I use the continuum model for $h\ge b$.

Two abbreviations carry the rest:

$$f_*=\frac{1-\nu\cos^2\theta}{8\pi(1+\nu)\cos\lambda},\qquad K=\frac{f_*}{f}.$$

The Lambert function $W(z)$ solves $We^W=z$. For $-1/e\le z<0$ it has two real branches, $W_0\ge-1$ and $W_{-1}\le-1$, which meet at $z=-1/e$.

**Result to derive.** For $K\ge1$, that is $f\le f_*$,

$$h_c=-bK\,W_{-1}\!\left(-\frac1{eK}\right).$$

At $K=1$ this gives $h_c=b$. For $0<K<1$ the criterion has no real solution, so $f_*$ is the breakdown misfit.

## Route A: forces on a threading segment

**The driving force.** A dislocation crosses the film from the interface to the surface and trails a misfit line behind it. Let $\mathbf L=(L_x,L_y,h)$ join the two ends of the threading segment. The stress is uniform, so the Peach–Koehler force on the segment depends on its end points but not on its shape:

$$\mathbf F=\int(\boldsymbol\sigma\mathbf b)\times d\boldsymbol\ell=(\boldsymbol\sigma\mathbf b)\times\mathbf L .$$

With $\boldsymbol\sigma=\sigma\,\mathrm{diag}(1,1,0)$ I have $\boldsymbol\sigma\mathbf b=\sigma(b_x,b_y,0)$. The component along the direction of travel is

$$F_x=\sigma b_yh=Mfhb\cos\lambda .$$

**The balance.** An advance $dx$ lays down a length $dx$ of misfit line and costs $T\,dx$. The line therefore pulls back with force $T$. With $x=h/b$ from here on, the net force is

$$F_x-T=Mfb^2\cos\lambda\;g(x),\qquad g(x)=x-K(1+\ln x).$$

The modulus sits in the positive prefactor alone, so it drops out of the balance $g(x)=0$.

**How many roots.** The derivative $g'(x)=1-K/x$ vanishes at $x=K$, where $g$ has its minimum

$$g(K)=-K\ln K .$$

Three cases follow.

- For $0<K<1$ the minimum is positive. The driving force exceeds the line tension at every thickness, and no balance exists.
- For $K=1$ the minimum is zero. The curve touches the axis at $x=1$, so $h=b$.
- For $K>1$ the minimum is negative, while $g\to+\infty$ at both ends of $x>0$. There are two roots. Since $g(1)=1-K<0$, one lies below $1$ and the other lies above $K$.

The root below $1$ has $h<b$, outside the model. Between $b$ and the upper root $g$ is negative, so the line tension pulls the segment back. Above the upper root $g$ is positive, and the segment runs on and leaves misfit line behind. The upper root is the critical thickness.

**The closed form.** I rewrite $g(x)=0$ as $\ln x=x/K-1$ and exponentiate:

$$x=e^{-1}e^{x/K}\quad\Longrightarrow\quad\left(-\frac xK\right)e^{-x/K}=-\frac1{eK}.$$

Hence $-x/K$ is a value of $W(-1/(eK))$. The upper root has $x>K$, so $-x/K<-1$, which selects $W_{-1}$. This is the stated result. The discarded root has $-x/K>-1$ and belongs to $W_0$.

## Route B: energy of a dislocation array

**The energy.** Now nothing moves. I compare a coherent film with a film whose interface holds two perpendicular arrays of misfit dislocations, each with spacing $p$. Each array relieves the strain across its lines by

$$\delta=\frac{b\cos\lambda}{p}.$$

The screw components alternate in sign within an array, so they add no mean shear. The remaining film strain is $f-\delta$ in both in-plane directions, and its energy per volume is $M(f-\delta)^2$. The line length per area is $2/p=2\delta/(b\cos\lambda)$. With $T$ taken as independent of $p$, the energy per area is

$$E(\delta)=Mh(f-\delta)^2+\frac{2\delta\,T}{b\cos\lambda}.$$

Inserting $T$ and $M$ gives $T/(b\cos\lambda)=Mbf_*(1+\ln x)$, and therefore

$$\left.\frac{dE}{d\delta}\right|_{\delta=0}=-2M\left[hf-bf_*(1+\ln x)\right].$$

**The largest coherent misfit.** $E$ is a convex parabola in $\delta$. The coherent state $\delta=0$ is thus its minimum over $\delta\ge0$ precisely when the slope there is not negative:

$$f\le f_*\,\varphi(x),\qquad \varphi(x)=\frac{1+\ln x}{x}.$$

This answers the inverse question without any root finding: it gives the largest misfit that a film of given thickness can hold. Since

$$\varphi'(x)=-\frac{\ln x}{x^2},$$

$\varphi$ rises up to $x=1$, reaches $\varphi(1)=1$, and then falls towards zero. If $f>f_*$, the array lowers the energy at every thickness. This is the breakdown. If $f\le f_*$, there is one thickness $h_c\ge b$ at which equality holds, and at $f=f_*$ it is $b$.

**Following the curve from the breakdown point.** I set $q=1+\ln(h_c/b)$, so $q\ge1$ and $d\ln h_c=dq$. Along the critical curve $f/f_*=q\,b/h_c$, hence

$$d\ln f=\left(\frac1q-1\right)dq .$$

The curve starts at $q=1$, $f=f_*$. Integration gives

$$\ln\frac f{f_*}=\ln q-(q-1)\quad\Longrightarrow\quad qe^{-q}=\frac f{ef_*}=\frac1{eK}.$$

Thus $(-q)e^{-q}=-1/(eK)$ with $-q\le-1$, so $-q=W_{-1}(-1/(eK))$. The curve also says $h_c=bKq$. Together they give

$$h_c=-bK\,W_{-1}\!\left(-\frac1{eK}\right),$$

in agreement with Route A.

**The slope.** The same differential yields the sensitivity to misfit for $q>1$:

$$\frac{d\ln h_c}{d\ln f}=-\frac q{q-1}.$$

It diverges at the breakdown point. There $\varphi(x)=1-\tfrac12(x-1)^2+\dots$, so to leading order

$$\frac{h_c}{b}-1\simeq\sqrt{2\left(1-\frac f{f_*}\right)}.$$

The critical thickness reaches $b$ with a vertical tangent.

## Numbers at moderate $K$

I take a model film patterned on In$_y$Ga$_{1-y}$As on GaAs with $y=$ 0.3. Its misfit is assumed linear, $f=yf_1$, with an assumed $f_1=$ 0.07. I also assume $\nu=$ 0.3 and $b=$ 0.4 nm, both independent of $y$. The results belong to this model and are not material data.

The line runs along $[110]$ and the Burgers vector along $[101]$. Both lie in a $\{111\}$ plane, which crosses the film. Their scalar product gives $\cos\theta=1/2$, and the product of $[101]$ with $[1\bar10]$ gives $\cos\lambda=1/2$.

| Quantity | Value |
|---|---|
| misfit $f$ | 0.0210 |
| breakdown misfit $f_*$ | 0.0566 |
| $K=f_*/f$ | 2.70 |
| $W_{-1}(-1/(eK))$ | −3.13 |
| $h_c/b$ | 8.45 |
| $h_c$ | 3.38 nm |
| discarded root, $h/b$ | 0.432 |
| $d\ln h_c/d\ln f$ | −1.47 |

The logarithmic factor $q$ multiplies the bare length $bK$ by 3.13. A relative increase of the misfit by a small amount lowers $h_c$ by 1.47 times that relative amount.

The inverse form from Route B gives the largest coherent indium fraction for a chosen thickness, $y_{\max}=(f_*/f_1)\,\varphi(h/b)$:

| $h/b$ | $h$ (nm) | $y_{\max}$ |
|---|---|---|
| 1 | 0.4 | 0.809 |
| 2 | 0.800 | 0.685 |
| 4 | 1.60 | 0.483 |
| 8 | 3.20 | 0.311 |
| 16 | 6.40 | 0.191 |

The first row is the breakdown composition of the model. Above it, the criterion leaves no coherent thickness.

Route B also describes the film beyond $h_c$. Setting $dE/d\delta=0$ gives a remaining strain $f-\delta=f_*\varphi(h/b)$. At $h=2h_c$ the model film keeps a strain of 0.0128 out of the original 0.0210, if $T$ is still taken as independent of spacing.

## What each route assumes

**Both routes** use isotropic linear elasticity with equal constants in film and substrate, a uniform coherent strain, and the line energy $T$ with outer radius $h$ and inner radius $b/e$. They omit the energy of surface steps. The value of $f_*$ and the end point $h_c=b$ inherit the core convention: an inner radius $b/\alpha$ replaces $1+\ln(h/b)$ by $\ln(\alpha h/b)$, whose quotient with $h/b$ has its maximum $\alpha/e$ at $h=eb/\alpha$. The breakdown misfit then becomes $\alpha f_*/e$.

**Route A** further assumes:

- a threading dislocation is already present, so no nucleation barrier enters;
- its slip plane crosses the film, so the segment can glide;
- lattice friction is zero, so driving force and line tension alone decide the motion;
- the segment meets no other dislocation.

**Route B** further assumes:

- the film can reach its state of lowest energy, by whatever path;
- the two arrays are equal and perpendicular, and their screw components cancel on average;
- the energy per line does not depend on the spacing.

Route B needs no slip plane and no mobile segment. Route A needs no array and no global energy minimum. They meet in one equation because the work $F_x\,dx$ done by the film stress during an advance equals the strain energy released by the new misfit line at vanishing dislocation density.